# The Two-Step d-Band Expression: Renormalization, Hybridization and Orthogonalization

## 1. Result

An adsorbate orbital $a$ couples to a broad sp band and to a d band with centre $\varepsilon_d$ and filling $f$ ($0\le f\le1$). The change in one-electron band energy, both spins included, splits into

$$\Delta E=\Delta E_{sp}+\Delta E_d .$$

The sp band moves the bare level $\varepsilon_a^0$ to a renormalized level $\varepsilon_a$. The d contribution is then, for a filled level below the d band,

$$\Delta E_d\simeq-\frac{2(1-f)V^2}{\varepsilon_d-\varepsilon_a}+2(1+f)\,\alpha V^2, \tag{1}$$

and for an empty level above it,

$$\Delta E_d\simeq-\frac{2fV^2}{\varepsilon_a-\varepsilon_d}+2f\,\alpha V^2. \tag{2}$$

The first term is the hybridization gain, the second the orthogonalization cost. $V$ is the effective adsorbate–d coupling defined in Section 4, and the overlap is $S=-\alpha V$ with $\alpha>0$, so $\alpha$ is an inverse energy.

With $\Delta=|\varepsilon_d-\varepsilon_a|$, the conditions are:

- $V^2/\Delta^2\ll1$ (second order in the coupling);
- $(\alpha\Delta/2)^2\ll1$ (a term in $\alpha^2$ is dropped);
- the adsorbate resonance and the d band are narrow compared with $\Delta$;
- the shift $V^2/\Delta$ is small compared with the d-band width $W$, unless the whole d band lies much further than this shift from the Fermi level (otherwise the coupling changes the d occupation);
- if the d band contains the Fermi level, the tail of the resonance there is weak: with $\rho_a(0)$ its density of states at the Fermi level, $2V^2\rho_a(0)\ln(\Delta/W)$ is small compared with the energies kept.

## 2. Energy bookkeeping

The Fermi level is the zero of energy. The metal is an electron reservoir, so the band energy of a set of levels is measured at fixed Fermi level:

$$E=2\sum_n\min(\varepsilon_n,0). \tag{3}$$

Write $E(a{+}sp)$ for the adsorbate coupled to the sp band alone, and so on. Adding and subtracting this quantity gives an identity:

$$\begin{aligned}
\Delta E&=E(a{+}sp{+}d)-E(a)-E(sp)-E(d)\\
&=\underbrace{E(a{+}sp)-E(a)-E(sp)}_{\Delta E_{sp}}+\underbrace{E(a{+}sp{+}d)-E(a{+}sp)-E(d)}_{\Delta E_d}.
\end{aligned}$$

Approximations enter when the two parts are evaluated. Changes in electrostatic and exchange–correlation energy are not contained in (3). To use $\Delta E_d$ alone for comparing metals, one must also assume that $\Delta E_{sp}$ and those omitted changes are similar for all of them. That is a physical assumption, not a consequence of the algebra.

## 3. Step one: renormalization by the sp band

Let $a$ couple to sp states $q$ with elements $V_q$. The equation $(z-H)G=1$ has the components

$$(z-\varepsilon_a^0)G_{aa}-\sum_qV_qG_{qa}=1,\qquad (z-\varepsilon_q)G_{qa}-V_q^*G_{aa}=0 .$$

Eliminating $G_{qa}$ gives

$$G_{aa}=\frac{1}{z-\varepsilon_a^0-\Sigma(z)},\qquad \Sigma(z)=\sum_q\frac{|V_q|^2}{z-\varepsilon_q}. \tag{4}$$

For a definite model, take the sp band to be a semi-infinite chain with site energy $c$ and hopping $D/2$, so that the band has half width $D$, and attach $a$ to its end by $V_{sp}$. Removing the end site leaves an identical chain, so the end-site Green function $g$ obeys

$$g=\frac{1}{z-c-(D/2)^2g}\quad\Rightarrow\quad \frac{D^2}{4}g^2-(z-c)g+1=0 .$$

Take the square root on the branch $\sqrt{z-c-D}\,\sqrt{z-c+D}$ (principal roots), which tends to $z-c$ at large $|z|$ in every direction. The root that behaves as $1/z$ at large $z$ is then

$$g=\frac{2}{D^2}\left[(z-c)-\sqrt{(z-c)^2-D^2}\right].$$

Since $\Sigma=V_{sp}^2g$, at a real energy $E$ inside the band, approached from above the real axis,

$$\Sigma=\beta\left[(E-c)-i\sqrt{D^2-(E-c)^2}\right],\qquad \beta=\frac{2V_{sp}^2}{D^2}. \tag{5}$$

The renormalized level is the zero of the real part of the denominator in (4):

$$\varepsilon_a-\varepsilon_a^0-\beta(\varepsilon_a-c)=0\quad\Rightarrow\quad \varepsilon_a=\frac{\varepsilon_a^0-\beta c}{1-\beta}. \tag{6}$$

Equivalently, $\varepsilon_a-\varepsilon_a^0=\beta(\varepsilon_a^0-c)/(1-\beta)$. For $\beta<1$ a level below the sp centre moves down and a level above it moves up. The real part of the denominator is $(1-\beta)(E-\varepsilon_a)$. If the imaginary part is held at its value at $\varepsilon_a$, the line is Lorentzian with half width at half maximum

$$\gamma=\frac{\beta\sqrt{D^2-(\varepsilon_a-c)^2}}{1-\beta}. \tag{7}$$

These formulas require $\varepsilon_a$ to lie inside the sp band.

The energy of this step follows from a determinant. Eliminating the sp block gives

$$\frac{\det(z-H_{a+sp})}{(z-\varepsilon_a^0)\det(z-H_{sp})}=1-\frac{\Sigma(z)}{z-\varepsilon_a^0}. \tag{8}$$

Because $2\min(\varepsilon,0)=\varepsilon-|\varepsilon|$, and the off-diagonal coupling leaves the trace $\sum\varepsilon$ unchanged, $\Delta E_{sp}$ is minus the change in $\sum|\varepsilon|$. For two energies $\varepsilon$ and $\varepsilon'$,

$$\int_{-\infty}^{\infty}dy\,\ln\left|\frac{iy-\varepsilon'}{iy-\varepsilon}\right|=\pi\left(|\varepsilon'|-|\varepsilon|\right).$$

Applying this to the eigenvalues in (8) gives

$$\Delta E_{sp}=-\frac1\pi\int_{-\infty}^{\infty}dy\,\ln\left|1-\frac{\Sigma(iy)}{iy-\varepsilon_a^0}\right|. \tag{9}$$

## 4. Two overlapping levels

Consider the renormalized level and one d level, with $\varepsilon_a<\varepsilon_d$ and $\Delta=\varepsilon_d-\varepsilon_a$. Let $h$ be the raw Hamiltonian element and $S$ the overlap, both real and small. The secular equation is

$$(\varepsilon_a-E)(\varepsilon_d-E)=(h-ES)^2. \tag{10}$$

For the lower root put $E=\varepsilon_a+\delta_-$. The left side is $-\delta_-(\Delta-\delta_-)$. Since $\delta_-$ is of second order, it can be dropped inside the bracket and on the right. For the upper root $E=\varepsilon_d+\delta_+$, the left side is $(\Delta+\delta_+)\delta_+$. Therefore

$$\delta_-=-\frac{(h-\varepsilon_aS)^2}{\Delta},\qquad \delta_+=\frac{(h-\varepsilon_dS)^2}{\Delta}. \tag{11}$$

Define the effective coupling

$$V=h-\tfrac12(\varepsilon_a+\varepsilon_d)S. \tag{12}$$

A shift $u$ of the energy zero changes $h$ to $h+uS$ and each level by $u$, so $V$ is unchanged. The raw element $h$ does not have this property. From (12) and $S=-\alpha V$,

$$h-\varepsilon_aS=V+\tfrac12\Delta S=V\left(1-\tfrac12\alpha\Delta\right),\qquad h-\varepsilon_dS=V-\tfrac12\Delta S=V\left(1+\tfrac12\alpha\Delta\right).$$

Inserting these in (11) and expanding the squares gives

$$\delta_\mp=\mp\frac{V^2}{\Delta}\left(1+\frac{\alpha^2\Delta^2}{4}\right)+\alpha V^2. \tag{13}$$

The first part pushes the levels apart by equal amounts. The second raises both. With two electrons in the lower level and $2f$ in the upper one,

$$2\delta_-+2f\delta_+=-\frac{2(1-f)V^2}{\Delta}\left(1+\frac{\alpha^2\Delta^2}{4}\right)+2(1+f)\alpha V^2 .$$

This is (1) once the $\alpha^2$ term is dropped. A single level, however, does not explain why a band should act as a level with fractional occupation. The next section supplies that step.

## 5. From one d level to a band

After step one the states $i$ of the adsorbate–sp system have energies $\varepsilon_i$ and amplitudes $c_i$ on $a$, with $\sum_ic_i^2=1$. The d states $k$ have energies $\varepsilon_k$. Each set is orthonormal, and $h$ and the overlap matrix $\sigma$ connect one set to the other. With $H_0$ the uncoupled Hamiltonian, symmetric orthogonalization gives

$$\tilde H=(1+\sigma)^{-1/2}(H_0+h)(1+\sigma)^{-1/2},\qquad (1+\sigma)^{-1/2}=1-\tfrac12\sigma+\tfrac38\sigma^2-\dots$$

The first-order part of $\tilde H$ is $v=h-\frac12(\sigma H_0+H_0\sigma)$, or in components

$$v_{ik}=h_{ik}-\tfrac12(\varepsilon_i+\varepsilon_k)S_{ik}.$$

This is the generalization of (12). The second-order part is

$$w=-\tfrac12(\sigma h+h\sigma)+\tfrac38(\sigma^2H_0+H_0\sigma^2)+\tfrac14\sigma H_0\sigma .$$

Its diagonal element for state $i$, after substituting $h_{ik}=v_{ik}+\frac12(\varepsilon_i+\varepsilon_k)S_{ik}$, is

$$\begin{aligned}
w_{ii}&=\sum_k\left[-S_{ik}h_{ik}+\tfrac34\varepsilon_iS_{ik}^2+\tfrac14\varepsilon_kS_{ik}^2\right]\\
&=\sum_k\left[-S_{ik}v_{ik}+\tfrac14(\varepsilon_i-\varepsilon_k)S_{ik}^2\right].
\end{aligned} \tag{14}$$

The element $w_{kk}$ follows by exchanging the roles of $i$ and $k$. Off-diagonal elements of $w$ first affect the energy beyond second order.

Let $n_i,n_k$ be 1 for states below the Fermi level and 0 above. The coupling $v$ shifts state $i$ by $\sum_kv_{ik}^2/(\varepsilon_i-\varepsilon_k)$ and state $k$ by $\sum_iv_{ik}^2/(\varepsilon_k-\varepsilon_i)$. Adding these shifts and those from $w$ over occupied states, with $S_{ik}=-\alpha v_{ik}$, gives

$$\Delta E_d=2\sum_{ik}v_{ik}^2\left\{(n_i-n_k)\left[\frac{1}{\varepsilon_i-\varepsilon_k}+\frac{\alpha^2(\varepsilon_i-\varepsilon_k)}{4}\right]+\alpha(n_i+n_k)\right\}. \tag{15}$$

Pairs with equal occupation drop out of the square bracket: when both states are filled, the fall of one cancels the rise of the other. Every remaining pair has its filled member lower in energy, so the bracket term is negative.

Now let the effective coupling act through the adsorbate orbital alone: $v_{ik}=c_iV_k$ with $\sum_kV_k^2=V^2$. Define

$$n_a=\sum_ic_i^2n_i,\qquad f=\frac{1}{V^2}\sum_kV_k^2n_k .$$

The first is the filling of $a$ per spin after step one. The second is the filling of the d states weighted by their coupling; it equals the ordinary d filling if all $V_k^2$ are equal. The last term of (15) becomes

$$E_{\rm orth}=2\alpha\sum_{ik}c_i^2V_k^2(n_i+n_k)=2\alpha V^2(n_a+f). \tag{16}$$

At this order the cost depends on the two fillings and not on the shapes of the bands. For the gain, let $\rho_a$ and $\rho_d$ be the normalized densities of states weighted by $c_i^2$ and $V_k^2/V^2$. Without the $\alpha^2$ term,

$$E_{\rm hyb}=-2V^2\iint d\varepsilon\,d\varepsilon'\,\rho_a(\varepsilon)\rho_d(\varepsilon')\,\frac{|n(\varepsilon)-n(\varepsilon')|}{|\varepsilon-\varepsilon'|}. \tag{17}$$

To second order, equations (16) and (17) also cover a partly filled resonance, for which neither (1) nor (2) applies.

**Filled level.** Let $\rho_a$ shrink to a sharp level at $\varepsilon_a$ below the d band, so $n_a=1$. The d states that contribute to (17) are the empty ones, with weight $1-f$. Replacing each distance $\varepsilon'-\varepsilon_a$ by $\varepsilon_d-\varepsilon_a$ gives (1).

**Empty level.** For a sharp level above the d band, $n_a=0$, and the filled d states contribute with weight $f$. The same replacement gives (2).

In the filled case, if the Fermi level lies at or above the band centre ($f\ge\frac12$ for a symmetric band), all empty d states lie above the centre, so the replacement overestimates their part of the gain. For a nearly empty symmetric band the error has the opposite sign, because $1/(\varepsilon'-\varepsilon_a)$ is convex and its average over the whole band exceeds its value at the centre. For a rectangular band of width $W$ that contains the Fermi level, with upper edge $\varepsilon_t=\varepsilon_d+W/2$, the integral can be kept instead:

$$E_{\rm hyb}=-\frac{2V^2}{W}\int_0^{\varepsilon_t}\frac{d\varepsilon'}{\varepsilon'-\varepsilon_a}=-\frac{2V^2}{W}\ln\frac{\varepsilon_t-\varepsilon_a}{-\varepsilon_a}. \tag{18}$$

## 6. Consequences

Within (1), a full d band, $f=1$, gives no gain with a sharp filled level. What remains is a repulsion $4\alpha V^2$. For general $f$, (1) changes sign where

$$\frac{1-f}{1+f}=\alpha(\varepsilon_d-\varepsilon_a). \tag{19}$$

The coupling strength cancels here because both terms are proportional to $V^2$. Within (1), a larger $V$ strengthens whichever sign already prevails; terms beyond second order can reverse the sign as $V$ grows.

For an empty level, (2) equals $-2fV^2(1/\Delta-\alpha)$, which is attractive throughout the range $(\alpha\Delta/2)^2\ll1$ in which (2) applies.

Lowering the d centre has two opposing effects on the filled-level gain in (1): fewer d states are empty, but the separation shrinks. For a rectangular band of fixed width, $f=\frac12-\varepsilon_d/W$, so $\Delta=W(\frac12-f)-\varepsilon_a$ and

$$\frac{d}{df}\,\frac{1-f}{\Delta}=\frac{-\Delta+W(1-f)}{\Delta^2}=\frac{W/2+\varepsilon_a}{\Delta^2}.$$

If $\varepsilon_a<-W/2$, this is negative and the loss of empty states wins. The condition comes from placing all d states at the band centre; the gain in (18) falls with $f$ for every $\varepsilon_a<0$. The cost rises with $f$ as well, so in this model, at fixed $V$, $\alpha$ and $W$, a deeper d band binds less through the filled level. If $V$ also changes from metal to metal, the trend must be recomputed.

## 7. Worked example

The parameters are round model values and represent no particular metal: $c=2$ eV, $D=10$ eV, $\varepsilon_a^0=-4$ eV, $V_{sp}=1.5$ eV, $W=4$ eV, $V=-1$ eV and $\alpha=0.05$ eV$^{-1}$. The overlap is then $S=0.05$.

**Step one.** $\beta=2(1.5)^2/10^2=0.045$, and (6) and (7) give

$$\varepsilon_a=\frac{-4-0.045\times2}{0.955}=-4.283\ \text{eV},\qquad \gamma=\frac{0.045\sqrt{100-6.283^2}}{0.955}=0.367\ \text{eV}.$$

The integral (9) gives $\Delta E_{sp}=-0.352$ eV. The resonance filling is $n_a=0.975$, close to the value 1 assumed in (1).

**Step two at $f=0.8$.** Here $\varepsilon_d=4(0.5-0.8)=-1.2$ eV and $\Delta=3.083$ eV. In eV,

$$\Delta E_d=-\frac{2(0.2)(1)}{3.083}+2(1.8)(0.05)(1)=-0.130+0.180=0.050 .$$

The neglected factor in the gain differs from 1 by $(\alpha\Delta/2)^2=0.006$, while $V^2/\Delta^2=0.105$. The third condition of Section 1 is not met: the d-band width of 4 eV exceeds $\Delta$, so (1) is used here outside its narrow-band limit. The band-energy change of the two steps together is $-0.352+0.050=-0.302$ eV.

**Moving the d band.** The table compares (1) with the pair sum (15) and with full diagonalization of the same model including overlap. The last two use a finite model with 600 sp sites and 200 d levels, which affects the $f=1$ entries by 0.001 to 0.002 eV. Energies are in eV.

| $f$ | Eq. (1) | Eq. (15) | full |
|---|---|---|---|
| 0.5 | −0.083 | −0.070 | −0.089 |
| 0.6 | −0.046 | −0.027 | −0.048 |
| 0.7 | −0.002 | 0.019 | −0.004 |
| 0.8 | 0.050 | 0.068 | 0.046 |
| 0.9 | 0.115 | 0.121 | 0.103 |
| 1.0 | 0.200 | 0.180 | 0.176 |

The largest deviation of (1) from the full result is 0.024 eV, at $f=1$. From $f=0.5$ to $0.9$ the closed expression is nearer to the full result than the more complete second-order sum is. This is a cancellation of errors. In these rows (1) lies 0.006 to 0.021 eV below (15), and terms beyond second order lower the full result by 0.018 to 0.023 eV relative to (15). The agreement should therefore not be read as the accuracy of second-order theory.

At $f=0.5$ the parts can be separated. The band integral (18) gives $-\frac24\ln(6.283/4.283)=-0.192$ eV, against $-0.233$ eV from the band centre. With the cost of 0.150 eV the total would be $-0.042$ eV. The remaining $-0.028$ eV that leads to (15) comes from the finite width of the resonance and the $\alpha^2$ term.

At $f=1$ the cost (16) is $2(0.05)(1.975)=0.198$ eV, so the pair sum of 0.180 eV contains a gain of about $-0.018$ eV. No d state is empty; the gain comes from the part of the resonance above the Fermi level, which couples to filled d states.

Equation (19) puts the change from attraction to repulsion at $f=0.705$. Interpolation of the full results gives 0.708; the close agreement rests on the same cancellation.

**An empty level.** A bare level at $+5$ eV is renormalized to 5.141 eV. With $\varepsilon_d=-1.2$ eV and $f=0.8$, the separation is 6.341 eV and, in eV,

$$\Delta E_d=-\frac{2(0.8)(1)}{6.341}+2(0.8)(0.05)(1)=-0.252+0.080=-0.172 .$$

Full diagonalization gives $-0.180$ eV. This is the back-donation case: filled d states are stabilized by mixing with an empty adsorbate orbital.

## 8. Notes for implementation

1. **Convert the coupling first.** If a calculation supplies $h$ and $S$, form $V$ from (12), with all quantities on one energy scale. Inserting $h$ in place of $V$ makes the result depend on the energy zero. A single $V$ from (12) is meant for sharp levels; for broad bands use the elements $v_{ik}$ of Section 5, which depend on the energies of both states.

2. **Check the sign of the overlap term.** By (14), the quantity called $\alpha V^2$ is $-SV$. It is a cost when $S$ and $V$ have opposite signs. If $S/V$ varies between orbitals, use $-SV$ for each instead of a common $\alpha$.

3. **Several adsorbate orbitals.** Their contributions add in (15) if they have different symmetry at the surface, since no state $i$ or $k$ then couples through two of them. For each orbital use its own level, coupling and d filling.

4. **Choose the level of approximation.** Use (1) or (2) for a sharp level well away from the d band, under all the conditions of Section 1. Use (16) and (17) when the resonance crosses the Fermi level or the d band is wide compared with $\Delta$, provided that the coupling is weak enough for second order to hold. Diagonalize the model when $V^2/\Delta^2$ is not small, and also when a resonance or d band at the Fermi level is so narrow that the coupling changes its occupation.

5. **Separate gain and cost in a numerical check.** At fixed $v$, (15) has a part even in $\alpha$ (the gain) and a part odd in $\alpha$ (the cost). Half the sum and half the difference of two weak-coupling diagonalizations with $\pm\alpha$ isolate them. The accompanying program does this for wide bands against (15), and for narrow bands against (1) and (2) with the $\alpha^2$ factor restored in the gain.

## Computed values

Values printed by the check:

```
sp band centre, half width: 2.0, 10.0 eV
bare level, V_sp: -4.0, 1.5 eV
V, d-band width: -1.0, 4.0 eV; alpha: 0.05 1/eV
overlap S = -alpha V: 0.050
beta = 2 V_sp^2/D^2: 0.0450
renormalized level, formula: -4.283 eV; chain peak: -4.289 eV
resonance half width, formula: 0.367 eV; chain: 0.365 eV
sp-step energy, integral: -0.352 eV; chain: -0.352 eV
filling n_a of the resonance: 0.975
Wide bands, f=0.8, weak coupling, energy/V^2 in 1/eV:
  gain: diagonalization -0.1096, pair sum -0.1096
  cost: diagonalization 0.1775, pair sum 0.1775
Narrow limit (V_sp 0.1 eV, d width 0.1 eV, f=0.7), energy/V^2 in 1/eV:
  bare level -4.0 eV: gain -0.1517 (closed -0.1507), cost 0.1699 (closed 0.1700)
  bare level 5.0 eV: gain -0.2830 (closed -0.2789), cost 0.0701 (closed 0.0700)
Filled level, V=-1 eV; all columns after f in eV:
  f    e_d   e_d-e_a  gain    cost   closed  pair sum  full diag.
  0.5   0.00   4.283   -0.233   0.150  -0.083   -0.070    -0.089
  0.6  -0.40   3.883   -0.206   0.160  -0.046   -0.027    -0.048
  0.7  -0.80   3.483   -0.172   0.170  -0.002    0.019    -0.004
  0.8  -1.20   3.083   -0.130   0.180   0.050    0.068     0.046
  0.9  -1.60   2.683   -0.075   0.190   0.115    0.121     0.103
  1.0  -2.00   2.283   -0.000   0.200   0.200    0.180     0.176
largest |closed - full|: 0.024 eV
(alpha*Delta/2)^2 at f=0.8: 0.0059
V^2/Delta^2 at f=0.8: 0.105
filling at sign change, closed expression: 0.705
filling at sign change, full (interpolated): 0.708
Empty level: bare 5.0 eV, renormalized 5.141 eV
  d centre -1.2 eV, f 0.8, separation 6.341 eV
  resonance filling: 0.016
  gain -0.252 eV, cost 0.080 eV, sum -0.172 eV
  pair sum -0.182 eV, full diagonalization -0.180 eV
all tests passed
```
